# Energy transfer from boron to arsenic, directly and through silicon: a program that tests the result

```python
"""
Result under test: in head-on elastic collisions with free atoms at rest,
boron-11 gives arsenic-75 about 45 percent of its energy directly, but about
64 percent through an intermediate silicon-28 atom.
k(a,b) = 4ab/(a+b)^2 is the energy fraction passed from mass a to mass b.
Trajectories use eV, angstrom and atomic mass units; the time unit is
angstrom*sqrt(u/eV), so kinetic energy is m*v^2/2 directly in eV.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

M_B, M_SI, M_AS = 11.0, 28.0, 75.0
Z_B, Z_SI, Z_AS = 5, 14, 33
ENERGY = 1000.0          # eV, rough shallow-implant energy
BOND = 2.35              # angstrom, rough bond length
BINDING = 15.0           # eV, rough displacement energy of silicon
DEBYE_T = 540.0          # K, rough Debye temperature of silicon
TEMPERATURE = 300.0      # K
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
SCREEN_C = np.array([0.18175, 0.50986, 0.28022, 0.02817])
SCREEN_D = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def k(a, b):
    return 4 * a * b / (a + b) ** 2


def repulsion(r, z1, z2):
    """Force in eV/angstrom of the universal screened nuclear repulsion."""
    length = 0.8854 * BOHR / (z1 ** 0.23 + z2 ** 0.23)
    terms = SCREEN_C * np.exp(-SCREEN_D * r / length)
    return COULOMB * z1 * z2 * (terms.sum() / r ** 2
                                + (terms @ SCREEN_D) / (r * length))


def trajectory(masses, charges, gap=BOND, offset=0.0, path=25.0):
    """Final velocities; atom 0 moves along x, the others start at rest."""
    n = len(masses)
    masses = np.array(masses, dtype=float)
    position = np.zeros((n, 2))
    position[0] = [-BOND - 0.1, offset]
    position[1:, 0] = gap * np.arange(n - 1)
    velocity = np.zeros((n, 2))
    speed = np.sqrt(2 * ENERGY / masses[0])
    velocity[0, 0] = speed
    pairs = [(i, j, repulsion(BOND, charges[i], charges[j]))
             for i, j in itertools.combinations(range(n), 2)]

    def motion(_, state):
        pos, vel = state.reshape(2, n, 2)
        force = np.zeros((n, 2))
        for i, j, shift in pairs:
            delta = pos[j] - pos[i]
            r = np.hypot(delta[0], delta[1])
            if r < BOND:
                push = (repulsion(r, charges[i], charges[j]) - shift) * delta / r
                force[j] += push
                force[i] -= push
        return np.concatenate([vel.ravel(), (force / masses[:, None]).ravel()])

    start = np.concatenate([position.ravel(), velocity.ravel()])
    run = solve_ivp(motion, (0, path / speed), start, method="DOP853",
                    rtol=1e-9, atol=1e-10, max_step=0.3 / speed)
    assert run.success
    pos, vel = run.y[:, -1].reshape(2, n, 2)
    for i, j, _ in pairs:
        assert np.hypot(*(pos[j] - pos[i])) > BOND   # collisions are over
    assert abs(0.5 * masses @ (vel ** 2).sum(axis=1) / ENERGY - 1) < 1e-5
    return vel


def fractions(masses, vel):
    return 0.5 * np.array(masses) * (vel ** 2).sum(axis=1) / ENERGY


def struck_velocity(a, b, u):
    """Nonzero root of energy conservation after eliminating momentum."""
    roots = np.roots([b * b / a + b, -2 * b * u, 0.0])
    return float(max(roots.real, key=abs))


def chain_from_laws(m):
    v_as = struck_velocity(m, M_AS, struck_velocity(M_B, m, 1.0))
    return M_AS * v_as ** 2 / M_B


# Closed forms against the conservation laws
direct = k(M_B, M_AS)
first, second = k(M_B, M_SI), k(M_SI, M_AS)
chain = first * second
assert abs(M_AS * struck_velocity(M_B, M_AS, 1.0) ** 2 / M_B - direct) < 1e-12
assert abs(chain_from_laws(M_SI) - chain) < 1e-12
assert round(100 * direct) == 45 and round(100 * chain) == 64

# Velocity gain: symbolic solution of the laws against the factored form
a, b, m, u, va, vb = sp.symbols("a b m u v_a v_b", positive=True)


def symbolic_struck(mass1, mass2, speed):
    after = speed - mass2 * vb / mass1
    balance = mass1 * speed ** 2 - mass1 * after ** 2 - mass2 * vb ** 2
    return sp.solve(sp.cancel(sp.expand(balance) / vb), vb)[0]


gain = symbolic_struck(m, b, symbolic_struck(a, m, u)) / symbolic_struck(a, b, u)
assert sp.simplify(gain - 1 - (m - a) * (b - m) / ((a + m) * (m + b))) == 0
velocity_gain = float(gain.subs({a: 11, m: 28, b: 75}))

# Best intermediate mass: numerical search against the geometric mean
search = minimize_scalar(lambda x: -chain_from_laws(x), bounds=(M_B, M_AS),
                         method="bounded", options={"xatol": 1e-7})
best_mass = np.sqrt(M_B * M_AS)
assert abs(search.x - best_mass) < 1e-3

# Newton's equations: direct, well-separated chain, and heavy intermediate
pair_m, pair_z = [M_B, M_AS], [Z_B, Z_AS]
trio_m, trio_z = [M_B, M_SI, M_AS], [Z_B, Z_SI, Z_AS]
direct_run = fractions(pair_m, trajectory(pair_m, pair_z))[1]
assert abs(direct_run - direct) < 1e-5
apart_v = trajectory(trio_m, trio_z, gap=6.0, path=40.0)
apart = fractions(trio_m, apart_v)
expected = [1 - first, first * (1 - second), chain]
assert np.allclose(apart, expected, atol=1e-5)
v0 = np.sqrt(2 * ENERGY / M_B)
final_speeds = apart_v[:, 0] / v0
assert final_speeds[0] < final_speeds[1] < 0 < final_speeds[2]
heavy_m = [M_B, 120.0, M_AS]
heavy = fractions(heavy_m, trajectory(heavy_m, trio_z, gap=6.0, path=90.0))[2]
assert abs(heavy - k(M_B, 120.0) * k(120.0, M_AS)) < 1e-5
assert heavy < direct

# Off-centre direct collision: k*cos^2(recoil angle), below the head-on value
side_v = trajectory(pair_m, pair_z, offset=0.2)
side = fractions(pair_m, side_v)[1]
recoil_angle = np.arctan2(side_v[1, 1], side_v[1, 0])
assert abs(side - direct * np.cos(recoil_angle) ** 2) < 1e-5
assert side < direct - 1e-3


# Real spacing: overlap of the two collisions, then misalignment
def aligned_chain(offset):
    return fractions(trio_m, trajectory(trio_m, trio_z, offset=offset))[2]


close = aligned_chain(0.0)
assert abs(close - chain) < 0.03     # overlap must be small beside the gain
small_offset = aligned_chain(0.02)
large_offset = aligned_chain(0.10)
assert large_offset < direct < close and small_offset < close
critical = brentq(lambda s: aligned_chain(s) - direct, 0.0, 0.10, xtol=1e-4)

ratio_t = TEMPERATURE / DEBYE_T
debye_integral = quad(lambda x: x / np.expm1(x) if x > 0 else 1.0,
                      0, 1 / ratio_t)[0]
thermal = 1e10 * np.sqrt(3 * const.hbar ** 2
                         / (M_SI * const.atomic_mass * const.k * DEBYE_T)
                         * (0.25 + ratio_t ** 2 * debye_integral))

# Electronic drag on silicon over one bond length (Lindhard-Scharff)
si_energy = first * ENERGY
si_speed = np.sqrt(2 * si_energy * const.e / (M_SI * const.atomic_mass))
speed_au = si_speed / (const.alpha * const.c)
density = 8 / (4 * BOND / np.sqrt(3)) ** 3
drag = (8 * np.pi * COULOMB * BOHR * density * speed_au
        * Z_SI ** (7 / 6) * Z_SI / (2 * Z_SI ** (2 / 3)) ** 1.5)
drag_loss = drag * BOND
reduced = close - second * (BINDING + drag_loss) / ENERGY
assert reduced > direct

# Effect of small errors in the masses
mass_shift = max(abs(k(M_B * p, M_SI * q) * k(M_SI * q, M_AS * r) - chain)
                 for p, q, r in itertools.product([0.998, 1.002], repeat=3))
assert mass_shift < 0.01

print(f"Masses B, Si, As: {M_B:.0f}, {M_SI:.0f}, {M_AS:.0f} u")
print(f"Boron energy: {ENERGY:.0f} eV")
print(f"Si-As distance: {BOND:.2f} angstrom")
print(f"Direct fraction B to As: {direct:.4f}")
print(f"Fraction B to Si: {first:.4f}")
print(f"Fraction Si to As: {second:.4f}")
print(f"Chain fraction B to Si to As: {chain:.4f}")
print(f"Chain over direct, energy ratio: {chain / direct:.4f}")
print(f"Chain over direct, velocity ratio: {velocity_gain:.4f}")
print(f"Direct: As energy {direct * ENERGY:.1f} eV")
print(f"Direct: B energy left {(1 - direct) * ENERGY:.1f} eV")
print(f"Chain: Si energy after first hit {si_energy:.1f} eV")
print(f"Chain: final B energy {expected[0] * ENERGY:.1f} eV")
print(f"Chain: final Si energy {expected[1] * ENERGY:.1f} eV")
print(f"Chain: final As energy {chain * ENERGY:.1f} eV")
for name, value in zip(("B", "Si", "As"), final_speeds):
    print(f"Final {name} velocity / initial B velocity: {value:.4f}")
print(f"Best intermediate mass: {best_mass:.2f} u")
print(f"Chain fraction at best mass: {chain_from_laws(best_mass):.4f}")
print(f"Trajectory, direct fraction: {direct_run:.4f}")
print(f"Trajectory, chain 6 angstrom apart: {apart[2]:.4f}")
print(f"Trajectory, chain at real distance: {close:.4f}")
print(f"Trajectory, intermediate of 120 u: {heavy:.4f}")
print(f"Direct fraction at offset 0.20 angstrom: {side:.4f}")
print(f"Recoil angle at that offset: {np.degrees(recoil_angle):.1f} degrees")
print(f"Chain fraction at offset 0.02 angstrom: {small_offset:.4f}")
print(f"Chain fraction at offset 0.10 angstrom: {large_offset:.4f}")
print(f"Offset where chain equals direct: {critical:.3f} angstrom")
print(f"Temperature: {TEMPERATURE:.0f} K")
print(f"Rough Debye temperature of Si: {DEBYE_T:.0f} K")
print(f"Thermal rms displacement, one axis: {thermal:.3f} angstrom")
print(f"Rough binding loss of Si: {BINDING:.0f} eV")
print(f"Electronic loss of Si over one bond: {drag_loss:.1f} eV")
print(f"Chain fraction after overlap and both losses: {reduced:.4f}")
print(f"Largest change for 0.2 percent mass errors: {mass_shift:.5f}")
print("all tests passed")
```

Running it gives:

```
Masses B, Si, As: 11, 28, 75 u
Boron energy: 1000 eV
Si-As distance: 2.35 angstrom
Direct fraction B to As: 0.4462
Fraction B to Si: 0.8100
Fraction Si to As: 0.7918
Chain fraction B to Si to As: 0.6413
Chain over direct, energy ratio: 1.4374
Chain over direct, velocity ratio: 1.1989
Direct: As energy 446.2 eV
Direct: B energy left 553.8 eV
Chain: Si energy after first hit 810.0 eV
Chain: final B energy 190.0 eV
Chain: final Si energy 168.7 eV
Chain: final As energy 641.3 eV
Final B velocity / initial B velocity: -0.4359
Final Si velocity / initial B velocity: -0.2574
Final As velocity / initial B velocity: 0.3067
Best intermediate mass: 28.72 u
Chain fraction at best mass: 0.6415
Trajectory, direct fraction: 0.4462
Trajectory, chain 6 angstrom apart: 0.6413
Trajectory, chain at real distance: 0.6413
Trajectory, intermediate of 120 u: 0.2913
Direct fraction at offset 0.20 angstrom: 0.2545
Recoil angle at that offset: -41.0 degrees
Chain fraction at offset 0.02 angstrom: 0.4734
Chain fraction at offset 0.10 angstrom: 0.0092
Offset where chain equals direct: 0.022 angstrom
Temperature: 300 K
Rough Debye temperature of Si: 540 K
Thermal rms displacement, one axis: 0.076 angstrom
Rough binding loss of Si: 15 eV
Electronic loss of Si over one bond: 5.9 eV
Chain fraction after overlap and both losses: 0.6248
Largest change for 0.2 percent mass errors: 0.00117
all tests passed
```
